# Domain-Wall Stiffness from the Long-Wavelength Spectrum of a Lattice Wall: test program

```python
"""Stiffness of a lattice domain wall from the spectrum of its height.

Result under test: for a wall line with integer heights h_j on a ring of N
columns and energy eps*sum|h_(j+1)-h_j|, the mode variance
S(q) = <|sum_j h_j exp(-i q j)|^2>/N obeys 1/S = G q^2 at small q, with
G = 2 sinh^2(b/2), b = eps/kT, and stiffness Gamma = G kT/a.
On the lattice q^2 becomes 4 sin^2(q/2), and a finite ring has G_N > G.
Symbols: a column width, q wavevector times a, kT thermal energy,
x = exp(-b), u confinement strength in kT per squared column unit.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# ---------- example: rough values for an ultrathin hafnia-based film ----------
column_nm = 0.5
thickness_nm = 1.0
wall_energy = 0.12            # eV/nm^2
temperature = 358.0           # K
e_charge = const.e
kT = const.k * temperature / e_charge          # eV
kink_energy = wall_energy * column_nm * thickness_nm
b = kink_energy / kT
x = np.exp(-b)
G = 2 * np.sinh(b / 2) ** 2
to_eV_nm = kT / column_nm
q_cut = 0.8


def lattice_q2(q):
    return 4 * np.sin(q / 2) ** 2


def ring_stiffness(n_columns, max_step=60):
    """Exact reduced stiffness of a closed ring, from the step distribution."""
    s = np.arange(-max_step, max_step + 1)
    p = np.exp(-b * abs(s))
    p /= p.sum()
    k = 2 * np.pi * np.arange(1024) / 1024
    cosines = np.cos(np.outer(k, s))
    characteristic = cosines @ p
    rest = (characteristic ** (n_columns - 1)) @ cosines / len(k)
    weight = p * rest
    step_variance = (s ** 2 * weight).sum() / weight.sum()
    return (n_columns - 1) / (n_columns * step_variance)


# ---------- stiffness as tilt curvature of the wall free energy ----------
steps = np.arange(-60, 61)


def wall_free_energy(theta):
    """Free energy per true length, in kT/a, at tilt angle theta."""
    slope = np.tan(theta)

    def weights(eta):
        return np.exp(-b * abs(steps) + eta * steps)

    def slope_error(eta):
        w = weights(eta)
        return (steps * w).sum() / w.sum() - slope

    eta = brentq(slope_error, -0.5, 0.5, xtol=1e-14)
    flat_part = wall_energy * thickness_nm * column_nm / kT
    projected = flat_part + eta * slope - np.log(weights(eta).sum())
    return np.cos(theta) * projected


d_theta = 0.01
tension = wall_free_energy(0.0)
second = (wall_free_energy(d_theta) - 2 * tension
          + wall_free_energy(-d_theta)) / d_theta ** 2
G_tilt = tension + second
assert abs(G_tilt / G - 1) < 2e-3      # finite-difference error of order 1e-4

# ---------- enumeration of a small ring, steps limited to +-top ----------
n_small, top = 6, 3
first = np.indices((2 * top + 1,) * (n_small - 1)).reshape(n_small - 1, -1) - top
last = -first.sum(axis=0)
keep = abs(last) <= top
small_steps = np.vstack([first, last])[:, keep]
small_heights = np.cumsum(small_steps, axis=0)
small_w = np.exp(-b * abs(small_steps).sum(axis=0))
small_w /= small_w.sum()
small_modes = np.fft.rfft(small_heights, axis=0)[1:]
small_S = (abs(small_modes) ** 2 @ small_w) / n_small
small_q = 2 * np.pi * np.arange(1, n_small // 2 + 1) / n_small
small_G = 1 / (small_S * lattice_q2(small_q))
assert np.ptp(small_G) < 1e-10 * small_G[0]
assert abs(small_G[0] / ring_stiffness(n_small, top) - 1) < 1e-9

# static force with the pattern of the longest mode: linear response
pattern = np.cos(small_q[0] * np.arange(n_small))
projection = pattern @ small_heights
force = 1e-3
forced_w = small_w * np.exp(force * projection)
response = (projection @ forced_w) / forced_w.sum() / force
assert abs(response / (n_small * small_S[0] / 2) - 1) < 1e-3

# ---------- leading finite-ring correction ----------
kurtosis = (1 + 4 * x + x ** 2) / (2 * x)
n_long = 2000
ring_slope = n_long * (ring_stiffness(n_long) / G - 1)
assert abs(ring_slope / (kurtosis / 2) - 1) < 0.02   # next order is 1/N

# ---------- confined wall: transfer matrix ----------
u = 2e-4
h = np.arange(-60, 61)
transfer = np.exp(-b * abs(h[:, None] - h[None, :])
                  - u * (h[:, None] ** 2 + h[None, :] ** 2) / 2)
eigenvalue, vector = np.linalg.eigh(transfer)
ratio = eigenvalue[:-1] / eigenvalue[-1]
matrix_element = vector[:, :-1].T @ (h * vector[:, -1])


def confined_S(q):
    return (matrix_element ** 2 * (1 - ratio ** 2)
            / (1 + ratio ** 2 - 2 * ratio * np.cos(q))).sum()


confined_intercept = 1 / confined_S(0.0)
confined_G = (1 / confined_S(0.3) - confined_intercept) / lattice_q2(0.3)
assert abs(confined_intercept / (2 * u) - 1) < 1e-3
assert abs(confined_G / G - 1) < 0.05   # finite confinement length shifts G

# ---------- Monte Carlo ----------
rng = np.random.default_rng(20)
uphill = np.exp(-2 * b)


def metropolis(middle, left, right):
    r = 2 * rng.random(middle.shape, dtype=np.float32) - 1
    trial = middle + np.sign(r)
    cost = (abs(trial - left) + abs(trial - right)
            - abs(middle - left) - abs(middle - right))
    return np.where((cost <= 0) | (abs(r) < uphill), trial, middle)


def simulate(n_columns, replicas, discarded, sweeps, interval=20):
    even = np.zeros((n_columns // 2, replicas), dtype=np.float32)
    odd = even.copy()
    full = np.empty((n_columns, replicas))
    power = np.zeros((n_columns // 2, replicas))
    history = []
    for sweep in range(1, discarded + sweeps + 1):
        even = metropolis(even, np.roll(odd, 1, axis=0), odd)
        odd = metropolis(odd, even, np.roll(even, -1, axis=0))
        if sweep > discarded and sweep % interval == 0:
            full[0::2], full[1::2] = even, odd
            modes = np.fft.rfft(full, axis=0)[1:]
            power += abs(modes) ** 2 / n_columns
            history.append(modes[:2].copy())
    return power / len(history), np.array(history)


def jackknife(power, estimator, groups=25):
    blocks = power.reshape(power.shape[0], groups, -1).mean(axis=2)
    value = estimator(blocks.mean(axis=1))
    left_out = np.array([estimator(np.delete(blocks, g, axis=1).mean(axis=1))
                         for g in range(groups)])
    return value, np.sqrt((groups - 1) * left_out.var(axis=0))


def slope_fit(power, q, cutoff, squared):
    """Least squares on relative residuals of 1/S = slope * squared(q)."""
    use = q <= cutoff + 1e-9
    return jackknife(power, lambda S: np.mean(1 / (S[use] * squared(q[use]))))


N_big, N_half = 64, 32
discarded_big, discarded_half = 3000, 1500
power_big, history_big = simulate(N_big, 400, discarded_big, 12000)
power_half, history_half = simulate(N_half, 800, discarded_half, 6000)
q_big = 2 * np.pi * np.arange(1, N_big // 2 + 1) / N_big
q_half = 2 * np.pi * np.arange(1, N_half // 2 + 1) / N_half
G_big, G_half = ring_stiffness(N_big), ring_stiffness(N_half)


def relaxation(history, mode, lag=5, interval=20):
    A = history[:, mode]
    corr = (A[lag:] * A[:-lag].conj()).real.mean() / (abs(A) ** 2).mean()
    return -lag * interval / np.log(corr)


tau1, tau2 = relaxation(history_big, 0), relaxation(history_big, 1)
assert discarded_big > 5 * tau1
assert discarded_half > 5 * relaxation(history_half, 0)
assert 3 < tau1 / tau2 < 5

# every mode follows the lattice law with the exact ring stiffness
mode_G, mode_err = jackknife(power_big, lambda S: 1 / (S * lattice_q2(q_big)))
assert np.max(abs(mode_G - G_big) / mode_err) < 5

# fits below the cutoff, against q^2 and against the lattice form
plain_big, plain_big_err = slope_fit(power_big, q_big, q_cut, np.square)
plain_half, plain_half_err = slope_fit(power_half, q_half, q_cut, np.square)
lat_big, lat_big_err = slope_fit(power_big, q_big, q_cut, lattice_q2)
lat_half, lat_half_err = slope_fit(power_half, q_half, q_cut, lattice_q2)
bias_big = -np.mean(q_big[q_big <= q_cut] ** 2) / 12
bias_half = -np.mean(q_half[q_half <= q_cut] ** 2) / 12
assert abs(lat_big - G_big) < 4 * lat_big_err
assert abs(lat_half - G_half) < 4 * lat_half_err
assert abs(plain_big - G_big * (1 + bias_big)) < 4 * plain_big_err
assert abs(plain_half - G_half * (1 + bias_half)) < 4 * plain_half_err
cutoffs = [0.4, 0.8, 1.6, np.pi]
cut_fits = [slope_fit(power_big, q_big, c, np.square) for c in cutoffs]
assert cut_fits[-1][0] < 0.85 * G_big

# free intercept: zero for an unconfined wall
use = q_big <= q_cut


def intercept(S):
    z = lattice_q2(q_big[use])
    return np.polyfit(1 / z, 1 / (S[use] * z), 1)[0]


icpt, icpt_err = jackknife(power_big, intercept)
assert abs(icpt) < 4 * icpt_err

# width of the wall from the sum over modes
width2 = (2 * power_big[:-1].mean(axis=1).sum()
          + power_big[-1].mean()) / N_big
width2_formula = (N_big ** 2 - 1) / (12 * N_big * G_big)
assert abs(width2 / width2_formula - 1) < 0.05   # sampling noise is below 1 %

# removal of the leading 1/N term
final = 2 * lat_big - lat_half
final_err = np.hypot(2 * lat_big_err, lat_half_err)
final_plain = 2 * plain_big - plain_half
final_plain_err = np.hypot(2 * plain_big_err, plain_half_err)
final_exact = 2 * G_big - G_half
assert abs(final - final_exact) < 4 * final_err
assert abs(final_exact / G - 1) < 0.02
assert abs(final / G - 1) < 0.04

# ---------- sizes of neglected effects (rough inputs, SI inside) ----------
P = 0.20                      # C/m^2
permittivity = 30.0
screening_nm = 0.01           # effective length at each electrode
random_field = 0.1            # MV/cm, rms, independent for each column
barrier, attempt = 1.0, 1e13  # eV, 1/s
a_m, d_m = column_nm * 1e-9, thickness_nm * 1e-9
G_double = 2 * np.sinh(b) ** 2
bubble = np.exp(-4 * b)
half_charge = 2 * P * a_m ** 2
charge_energy = half_charge ** 2 / (4 * np.pi * const.epsilon_0
                                    * permittivity * a_m) / e_charge
screen_m = screening_nm * 1e-9
depol = 2 * screen_m * P / (const.epsilon_0
                            * (d_m + 2 * screen_m * permittivity))
stray = 0.5 * P * depol * d_m ** 2 / e_charge * 1e-9
field_kT = kT * e_charge / (2 * P * a_m ** 2 * d_m) / 1e8
random_force = random_field / field_kT
disorder_wavelength = 2 * np.pi * np.sqrt(G) / random_force * column_nm
real_tau = tau1 / (attempt * np.exp(-barrier / kT))

# ---------- output ----------
print(f"column width {column_nm} nm, film thickness {thickness_nm} nm")
print(f"wall energy {wall_energy} eV/nm^2, temperature {temperature:.0f} K")
print(f"thermal energy {kT:.5f} eV, kink energy {kink_energy:.4f} eV")
print(f"b = {b:.4f}, x = {x:.4f}, step variance 1/G = {1/G:.4f}")
print(f"G closed form {G:.4f}, from tilt curvature {G_tilt:.4f}")
print(f"exact stiffness {G*to_eV_nm:.4f} eV/nm")
print(f"wall tension at zero tilt {tension*to_eV_nm:.4f} eV/nm")
print(f"six-column ring G at its three modes {np.round(small_G, 5)}")
print(f"excess kurtosis of a step {kurtosis:.3f}")
print(f"N(G_N/G-1) at N={n_long}: {ring_slope:.3f}")
print(f"exact ring G: N=32 {G_half:.4f}, N=64 {G_big:.4f}")
print(f"confined wall: 2u {2*u:.6f}, 1/S(0) {confined_intercept:.6f}")
print(f"confined wall: G from slope {confined_G:.4f}")
print(f"replicas: N=64 {power_big.shape[1]}, N=32 {power_half.shape[1]}")
print(f"discarded sweeps: N=64 {discarded_big}, N=32 {discarded_half}")
print(f"relaxation, N=64: mode 1 {tau1:.0f}, mode 2 {tau2:.0f} sweeps")
print("N=64 modes: m, wavelength nm, S nm^2, 1/(S q^2), lattice form, error")
for m in (1, 2, 4, 8, 16, 32):
    S_m = power_big[m - 1].mean()
    print(f"  {m:2d} {N_big*column_nm/m:6.2f} {S_m*column_nm**2:9.4f}"
          f" {1/(S_m*q_big[m-1]**2):7.4f} {mode_G[m-1]:7.4f}"
          f" {mode_err[m-1]:.4f}")
print("N=64 fit to q^2: cutoff q*a, G, error")
for c, (value, error) in zip(cutoffs, cut_fits):
    print(f"  {c:.3f} {value:.4f} {error:.4f}")
print(f"chosen cutoff q*a {q_cut}, wavelength {2*np.pi/q_cut*column_nm:.2f} nm")
print(f"predicted lattice bias: N=64 {100*bias_big:.2f} %,"
      f" N=32 {100*bias_half:.2f} %")
print(f"N=32 fit to q^2: {plain_half:.4f} +- {plain_half_err:.4f}")
print(f"N=64 lattice-form fit: {lat_big:.4f} +- {lat_big_err:.4f}")
print(f"N=32 lattice-form fit: {lat_half:.4f} +- {lat_half_err:.4f}")
print(f"N=64 free intercept: {icpt:.6f} +- {icpt_err:.6f}")
print(f"N=64 rms width: {np.sqrt(width2)*column_nm:.4f} nm,"
      f" formula {np.sqrt(width2_formula)*column_nm:.4f} nm")
print(f"extrapolated G, q^2 fit: {final_plain:.4f} +- {final_plain_err:.4f}")
print(f"extrapolated G, lattice form: {final:.4f} +- {final_err:.4f}")
print(f"same extrapolation of exact ring values: {final_exact:.4f}")
print(f"stiffness, q^2 fit: {final_plain*to_eV_nm:.4f}"
      f" +- {final_plain_err*to_eV_nm:.4f} eV/nm")
print(f"stiffness, lattice form: {final*to_eV_nm:.4f}"
      f" +- {final_err*to_eV_nm:.4f} eV/nm")
print(f"  per film thickness:"
      f" {final*to_eV_nm/thickness_nm*e_charge*1e21:.1f} mJ/m^2")
print(f"neglected: doubled kink energy gives {G_double*to_eV_nm:.3f} eV/nm")
print(f"neglected: reversed-column weight {bubble:.2e}")
print(f"neglected: half-column charge energy {charge_energy:.4f} eV"
      f" (P {P*100:.0f} uC/cm2, permittivity {permittivity:.0f})")
print(f"neglected: stray-field scale {stray:.3f} eV/nm"
      f" (screening {screening_nm} nm, field {depol/1e8:.2f} MV/cm)")
print(f"field whose work on one column is kT: {field_kT:.3f} MV/cm")
print(f"random field {random_field} MV/cm, fixed force on each column: linear-response crossover near"
      f" {disorder_wavelength:.1f} nm")
print(f"barrier {barrier} eV, attempts {attempt:.0e} 1/s:"
      f" longest mode, with even/odd updates, relaxes in {real_tau:.2e} s")
print("all tests passed")
```

It prints:

```
column width 0.5 nm, film thickness 1.0 nm
wall energy 0.12 eV/nm^2, temperature 358 K
thermal energy 0.03085 eV, kink energy 0.0600 eV
b = 1.9449, x = 0.1430, step variance 1/G = 0.3894
G closed form 2.5679, from tilt curvature 2.5677
exact stiffness 0.1584 eV/nm
wall tension at zero tilt 0.1022 eV/nm
six-column ring G at its three modes [4.58395 4.58395 4.58395]
excess kurtosis of a step 5.568
N(G_N/G-1) at N=2000: 2.787
exact ring G: N=32 2.8084, N=64 2.6837
confined wall: 2u 0.000400, 1/S(0) 0.000400
confined wall: G from slope 2.6128
replicas: N=64 400, N=32 800
discarded sweeps: N=64 3000, N=32 1500
relaxation, N=64: mode 1 206, mode 2 52 sweeps
N=64 modes: m, wavelength nm, S nm^2, 1/(S q^2), lattice form, error
   1  32.00    9.6352  2.6920  2.6942 0.0261
   2  16.00    2.4200  2.6795  2.6881 0.0092
   4   8.00    0.6111  2.6530  2.6874 0.0055
   8   4.00    0.1592  2.5462  2.6812 0.0043
  16   2.00    0.0465  2.1790  2.6882 0.0076
  32   1.00    0.0233  1.0886  2.6860 0.0105
N=64 fit to q^2: cutoff q*a, G, error
  0.400 2.6722 0.0094
  0.800 2.6332 0.0061
  1.600 2.4959 0.0045
  3.142 2.0542 0.0034
chosen cutoff q*a 0.8, wavelength 3.93 nm
predicted lattice bias: N=64 -2.05 %, N=32 -2.41 %
N=32 fit to q^2: 2.7364 +- 0.0054
N=64 lattice-form fit: 2.6875 +- 0.0062
N=32 lattice-form fit: 2.8030 +- 0.0055
N=64 free intercept: 0.000078 +- 0.000233
N=64 rms width: 0.7038 nm, formula 0.7048 nm
extrapolated G, q^2 fit: 2.5300 +- 0.0134
extrapolated G, lattice form: 2.5719 +- 0.0135
same extrapolation of exact ring values: 2.5590
stiffness, q^2 fit: 0.1561 +- 0.0008 eV/nm
stiffness, lattice form: 0.1587 +- 0.0008 eV/nm
  per film thickness: 25.4 mJ/m^2
neglected: doubled kink energy gives 1.448 eV/nm
neglected: reversed-column weight 4.18e-04
neglected: half-column charge energy 0.0374 eV (P 20 uC/cm2, permittivity 30)
neglected: stray-field scale 0.176 eV/nm (screening 0.01 nm, field 2.82 MV/cm)
field whose work on one column is kT: 0.494 MV/cm
random field 0.1 MV/cm, fixed force on each column: linear-response crossover near 24.9 nm
barrier 1.0 eV, attempts 1e+13 1/s: longest mode, with even/odd updates, relaxes in 2.46e+03 s
all tests passed
```
